# Collimator transmission and bottom coverage for a Cu seed in a deep via

## What I want to show

The tube is a round cylinder of length $L$, diameter $D=2R$ and aspect ratio $\kappa=L/D$. It stands for one collimator cell, or for a via of depth $L$ with its axis normal to the wafer. Angles $\theta$ are measured from that axis.

"Cosine flux" means that the directional intensity $I$ (atoms per time, per solid angle, per area normal to the ray) is the same for all incoming directions and positions. A horizontal surface then receives $d\Gamma=I\cos\theta\,d\Omega$, and the full hemisphere gives $\Gamma=\pi I$. Atoms fly straight and stick where they first land. "Coverage" $C$ is the film thickness at the centre of the via bottom divided by that on the open field beside the via.

The claims are:

1. The fraction of atoms entering the tube that leaves at the far end is
$$T(\kappa)=1+2\kappa^2-2\kappa\sqrt{1+\kappa^2}.$$
2. Under cosine flux from the full hemisphere,
$$C=\sin^2\theta_v=\frac{1}{1+4\kappa^2},\qquad \tan\theta_v=\frac{R}{L}=\frac{1}{2\kappa}.$$
3. For a via on the axis of a uniform disc target of radius $b$ at throw distance $S$,
$$C=\min\!\left(1,\frac{\sin^2\theta_v}{\sin^2\theta_t}\right),\qquad \tan\theta_t=\frac{b}{S}.$$

In claim 3 each point of the target emits with the same constant $I$. I take $L/S\to0$ and $D/S\to0$, so that the field beside the via and the via bottom see the target under the same half-angle $\theta_t$.

## Route 1: sort the atoms by direction

**Transmission.** Integrating over azimuth, the share of the entering atoms with polar angle between $\theta$ and $\theta+d\theta$ is
$$w(\theta)\,d\theta=\frac{2\pi I\cos\theta\sin\theta\,d\theta}{\pi I}=2\sin\theta\cos\theta\,d\theta .$$

Atoms of one direction are displaced sideways by $L\tan\theta$ on their way through. The tube is convex, so an atom clears the wall when its displaced point still lies in the exit disc. The transmitted share at this angle is therefore the overlap of two discs of radius $R$ with centres $L\tan\theta$ apart, divided by $\pi R^2$.

The overlap consists of two equal circular segments, each cut off at a distance $\tfrac12L\tan\theta$ from its centre. In units of $R$ this distance is $u=\kappa\tan\theta$, and the overlap fraction is
$$O(u)=\frac4\pi\int_u^1\sqrt{1-x^2}\,dx,\qquad O(0)=1,\quad O(1)=0 .$$

For $u>1$ nothing passes. Since $w\,d\theta=d(\sin^2\theta)$ and $\sin^2\theta=u^2/(\kappa^2+u^2)$, integration by parts gives
$$T=\int_{u=0}^{1}O\,d(\sin^2\theta)=-\int_0^1O'(u)\,\frac{u^2}{\kappa^2+u^2}\,du=\frac4\pi\int_0^1\sqrt{1-u^2}\,\frac{u^2}{\kappa^2+u^2}\,du .$$

The boundary term vanishes because $\sin^2\theta=0$ at the lower end and $O=0$ at the upper end. I write $u^2/(\kappa^2+u^2)=1-\kappa^2/(\kappa^2+u^2)$ and use $\int_0^1\sqrt{1-u^2}\,du=\pi/4$:
$$T=1-\frac{4\kappa^2}{\pi}J,\qquad J=\int_0^1\frac{\sqrt{1-u^2}}{\kappa^2+u^2}\,du .$$

With $u=\sin\varphi$ and $\cos^2\varphi=(1+\kappa^2)-(\kappa^2+\sin^2\varphi)$,
$$J=(1+\kappa^2)\int_0^{\pi/2}\frac{d\varphi}{\kappa^2+\sin^2\varphi}-\frac\pi2 .$$

The substitution $q=\tan\varphi$ turns the remaining integral into
$$\int_0^\infty\frac{dq}{\kappa^2+(1+\kappa^2)q^2}=\frac{\pi}{2\kappa\sqrt{1+\kappa^2}} .$$

Hence
$$J=\frac\pi2\left(\frac{\sqrt{1+\kappa^2}}{\kappa}-1\right),\qquad T=1+2\kappa^2-2\kappa\sqrt{1+\kappa^2}.$$

**Coverage, full hemisphere.** A ray to the bottom centre passes the mouth when $L\tan\theta<R$, that is, when $\theta<\theta_v$. Therefore
$$C=\int_0^{\theta_v}2\sin\theta\cos\theta\,d\theta=\sin^2\theta_v=\frac{R^2}{R^2+L^2}=\frac1{1+4\kappa^2}.$$

**Coverage, long throw.** The field receives atoms from $\theta<\theta_t$, so its flux is $\pi I\sin^2\theta_t$. The bottom centre receives those directions that satisfy both $\theta<\theta_t$ and $\theta<\theta_v$, so its flux is $\pi I\min(\sin^2\theta_v,\sin^2\theta_t)$. The ratio is claim 3.

## Route 2: move the flux onto a sphere

Here I do no integral over direction. Along a free straight path $I$ is constant, so I may count atoms on any surface that their paths cross. I choose a sphere of radius $\rho$.

**The kernel.** A chord of a sphere makes the same angle $\alpha$ with the surface normals at both ends, and its length is $2\rho\cos\alpha$. A surface element $dS$ at one end fills the solid angle $d\Omega=\cos\alpha\,dS/(2\rho\cos\alpha)^2$ seen from the other. The flux density it delivers there is
$$d\Gamma=I\cos\alpha\,d\Omega=\frac{I\,dS}{4\rho^2}.$$

The angle has dropped out. A patch of area $S_1$ thus delivers $IS_1/(4\rho^2)$ to every point of the sphere, and the flow from $S_1$ to a separate patch $S_2$ is $IS_1S_2/(4\rho^2)$.

**Transmission.** I put the sphere through the rims of both tube ends. Its centre is the middle of the tube, so
$$\rho=\sqrt{R^2+L^2/4}=R\sqrt{1+\kappa^2}.$$

Beyond each end lies a cap of height $h=\rho-L/2=R(\sqrt{1+\kappa^2}-\kappa)$ and area $2\pi\rho h$. A chord from one cap to the other crosses both end discs, and a line crossing both discs meets both caps when extended. The transmitted flow is thus the flow from cap to cap. Dividing by the entering flow $\pi I\cdot\pi R^2$,
$$T=\frac{(2\pi\rho h)^2}{4\rho^2\,\pi^2R^2}=\frac{h^2}{R^2}=\left(\sqrt{1+\kappa^2}-\kappa\right)^2 .$$

Expanding the square gives claim 1.

**Coverage.** Now I let a sphere touch a horizontal surface from above at the point of interest. A chord from this point at angle $\psi$ to the axis has length $2\rho\cos\psi$ and ends at height $2\rho\cos^2\psi$. The cone of half-angle $\psi$ therefore cuts out a cap of height $2\rho\sin^2\psi$ and area $4\pi\rho^2\sin^2\psi$. By the kernel, this cap delivers
$$\Gamma(\psi)=\pi I\sin^2\psi .$$

At the bottom centre the mouth admits the cap $\psi=\theta_v$. The open field under a full hemisphere receives from the whole sphere, $\Gamma=\pi I$. The ratio is claim 2.

With the disc target, the field is fed by the cap $\psi=\theta_t$. At the bottom centre the caps of target and mouth are coaxial, so one contains the other, and the smaller one counts. The ratio of cap areas is claim 3.

## What each route assumes

Both routes assume:

- straight flight without gas scattering, and unit sticking without re-emission or resputtering;
- equal film density everywhere, so that thickness follows the arriving flux;
- a film too thin to change the shape of the tube;
- for claim 3, a via on the target axis and the two limits stated above.

**Route 1** uses a flux that is uniform over the mouth. The cosine law enters through the weight $w(\theta)$. For another normalised weight the transmission is still $\int w(\theta)\,O(\kappa\tan\theta)\,d\theta$, taken up to $\tan\theta=1/\kappa$.

**Route 2** uses constant $I$ on every line that counts. If $I$ varied with direction, it would stay inside the integral over the sphere, and the flow would no longer reduce to a product of areas. The transmission part also uses the round shape of the ends, which lets both rims lie on one sphere.

## Two consequences

**Mean against centre.** The via bottom has the same area as the mouth, so under full cosine flux $T(\kappa)$ is also the bottom coverage averaged over the bottom. Rewriting the square,
$$T=\frac{1}{1+2\kappa^2+2\kappa\sqrt{1+\kappa^2}}<\frac1{1+4\kappa^2},$$
because $\sqrt{1+\kappa^2}>\kappa$. The centre is thicker than the mean.

**What long throw changes.** While $\theta_t\ge\theta_v$, the flux at the bottom centre is $\pi I\sin^2\theta_v$, whatever the throw. At fixed $I$, a longer throw raises the coverage by thinning the field. Coverage reaches 1 at $\theta_t=\theta_v$, which means $S=2\kappa b$.

## Numbers for the seed

The via is 100 µm deep and 10 µm wide, so $\kappa=$ 10. For the model I assume a field film of 800 nm, a target radius of 15 cm and a throw of 30 cm. These give $\sin^2\theta_t=$ 0.200.

| Quantity | Full cosine flux | Long throw |
|---|---|---|
| Coverage at bottom centre (%) | 0.249 | 1.25 |
| Seed at bottom centre (nm) | 2.00 | 9.98 |

The mean bottom coverage under full cosine flux is 0.2488 %, below the centre value of 0.2494 %. The long throw raises the centre coverage by a factor of 5.00. For the same field film at the same $I$, deposition takes longer by this same factor. Coverage 1 would need a throw of 300 cm.

For comparison, a collimator cell with an assumed aspect ratio of 1 passes 17.2 % of the cosine flux that enters it.